Question: Which effective masses does a silicon X valley have on a (110) fin sidewall?

I am working on the following problem.

A fin has (110) sidewalls a distance W = 5 nm apart. Take x = [−1 1 0]/√2 along the current, y = [0 0 1] up the fin and z = [1 1 0]/√2 along the sidewall normal. Treat the fin as a slab, unbounded in x and y, with zero potential inside and infinite walls at z = 0 and z = W.

The conduction band is a model of the silicon X valleys: six uncoupled parabolic valleys, two on each cube axis, each spin degenerate and each an ellipsoid of revolution about its axis. The masses are assumed to be m_l = 0.9 m₀ along the axis and m_t = 0.2 m₀ across it, where m₀ is the free-electron mass. The electron density, integrated over the width, is N = 5 × 10¹² cm⁻² and the temperature is T = 300 K. Scattering is described by an assumed relaxation time τ = 100 fs, the same for all states.

(a) Find the confinement mass and the in-plane masses of every valley.
(b) Show that the confinement mass times the determinant of the in-plane mass tensor is m_l m_t² on any sidewall.
(c) Find the lowest subband energies and the share of the electrons in each group of valleys.
(d) Find the low-field mobility along x and along y.

When I rotate the inverse mass tensor w of the [100] valley into the fin axes, I get w_xx = w_zz and an off-diagonal element w_xz. The standing waves of the well have ⟨p_z⟩ = 0. May I drop w_xz and use 1/w_xx as the mass along the current?


Answer

You have to keep w_xz. It replaces w_xx by w_xx − w_xz²/w_zz, which in your model raises the mass along the current from 0.327 m₀ to 0.550 m₀. I derive the rule for a general tensor first and then put in your data. All numerical results are those of the model with its assumed m_l, m_t and τ.

1. Premises and conventions

Each valley is described by the effective-mass equation for its envelope function ψ. Wave vectors and energies are measured from the valley minimum. The indices i, j run over x, y, z, and the indices a, b over the in-plane directions x, y. The Hamiltonian is

H = (ħ²/2) Σ_ij w_ij K_i K_j + V(z),   K_j = −i ∂/∂r_j,   (1)

where the inverse mass tensor w is real, symmetric, positive definite and independent of position. The potential depends on z alone, and ψ vanishes at the walls. Sections 2 to 4 hold for any such V(z), so they include band bending across the fin.

For a valley whose axis is the unit vector u, the tensor has the eigenvalue 1/m_l along u and the eigenvalue 1/m_t twice across it:

w_ij = δ_ij/m_t + (1/m_l − 1/m_t) u_i u_j.   (2)

2. Separating confinement from in-plane motion

H commutes with translations along the sidewall, so write ψ = exp[i(k_x x + k_y y)] φ(z). The operators K_x and K_y become the numbers k_x and k_y, and the quadratic form in (1) becomes

w_zz K_z² + 2 K_z Σ_a w_az k_a + Σ_ab w_ab k_a k_b.

Completing the square in K_z turns this into

w_zz (K_z + q)² + Σ_ab w′_ab k_a k_b,   (3)

with the wave number q = (w_xz k_x + w_yz k_y)/w_zz and the 2 × 2 tensor

w′_ab = w_ab − w_az w_bz/w_zz.   (4)

Now put φ(z) = exp(−iqz) χ(z). The product rule gives (K_z + q)φ = exp(−iqz) K_z χ, so the phase factor removes q from (3). It commutes with V(z), and since its modulus is 1, χ vanishes at the walls just as φ does. What remains is

−(ħ²/2m_z) d²χ/dz² + V(z) χ = E_n χ,   m_z = 1/w_zz.   (5)

Neither this equation nor its boundary conditions contain k_x or k_y. The subbands are therefore

E = E_n + (ħ²/2) Σ_ab w′_ab k_a k_b.   (6)

The confinement mass is 1/w_zz, and the in-plane inverse mass tensor is w′, the same for every subband n of the valley.

Equation (3) also has a geometric meaning. Replace K_z by a number k_z, so that (3) times ħ²/2 is the bulk energy. At fixed k_x and k_y this energy is smallest at k_z = −q, where it equals the in-plane term of (6). A contour of the in-plane kinetic energy is thus the outline of the bulk ellipsoid projected along z. Dropping w_az would give the section of the ellipsoid by the plane k_z = 0 instead.

3. The determinant rule, part (b)

Subtract w_az/w_zz times row z of w from each row a, then do the same with the columns. In matrix form this is L w Lᵀ, where L is the unit matrix with the two extra entries L_az = −w_az/w_zz. The operations clear the az and za elements and leave w′ in the upper left corner:

L w Lᵀ = blockdiag(w′, w_zz).   (7)

L is triangular with unit diagonal, so det L = 1 and det w = w_zz det w′. A determinant is unchanged by rotation, and the eigenvalues of (2) give det w = 1/(m_l m_t²). Define the in-plane mass tensor M as the inverse of w′. Taking reciprocals gives

m_z det M = m_l m_t².   (8)

The direction of z has not entered, so (8) holds on any sidewall. With the density-of-states mass m_d = √(det M), it reads m_d = m_t √(m_l/m_z). Of two valleys with the same m_l and m_t, the one that is heavier across the fin has the smaller m_d.

4. The masses on any sidewall

Let θ be the angle between the valley axis u and the normal z. The zz element of (2) gives

1/m_z = cos²θ/m_l + sin²θ/m_t.   (9)

Inverting (7) gives w⁻¹ = Lᵀ blockdiag(M, m_z) L, whose upper left 2 × 2 block is M. So M is the in-plane block of the bulk mass tensor w⁻¹:

M_ab = m_t δ_ab + (m_l − m_t) u_a u_b.

The in-plane part of u has length sin θ. The principal masses, m₁ along that part and m₂ at right angles to it, are therefore

m₁ = m_l sin²θ + m_t cos²θ,   m₂ = m_t.   (10)

Equation (9) can be written m_z = m_l m_t/m₁, so m_z m₁ m₂ = m_l m_t², in agreement with (8).

5. The (110) sidewall, part (a)

In the fin axes (x, y, z) the three valley axes are

[100]: u = (−1/√2, 0, 1/√2)
[010]: u = (1/√2, 0, 1/√2)
[001]: u = (0, 1, 0).

The four valleys on [100] and [010] have cos²θ = 1/2; call this group Δ₄. From (2),

w_xx = w_zz = (1/m_t + 1/m_l)/2 = 3.06/m₀
w_xz = ±(1/m_t − 1/m_l)/2 = ±1.94/m₀
w_yy = 1/m_t = 5/m₀
w_xy = w_yz = 0,

with the upper sign for [100]. The sign drops out of (4), so all four valleys have the same masses. Since w_xx w_zz − w_xz² = 1/(m_l m_t), equation (4) gives w′_xx = 2/(m_l + m_t), while w′_yy = 1/m_t and w′_xy = 0. Writing m_x = 1/w′_xx and m_y = 1/w′_yy, the Δ₄ masses are

m_z = 2 m_l m_t/(m_l + m_t) = 0.327 m₀
m_x = (m_l + m_t)/2 = 0.550 m₀
m_y = m_t = 0.200 m₀
m_d = √(m_x m_y) = 0.332 m₀.

The confinement mass is the harmonic mean of m_l and m_t, and the mass along the current is their arithmetic mean, as (9) and (10) require.

The two valleys on [001] have cos θ = 0; call this group Δ₂. Their tensor is diagonal in the fin axes, so the correction in (4) vanishes:

m_z = m_t = 0.200 m₀
m_x = m_t = 0.200 m₀
m_y = m_l = 0.900 m₀
m_d = √(m_x m_y) = 0.424 m₀.

The product m_z m_x m_y is 0.0360 m₀³ for Δ₄ and 0.0360 m₀³ for Δ₂, both equal to m_l m_t². Using 1/w_xx for the Δ₄ mass along x would give 0.0214 m₀³ and violate (8).

6. Why ⟨p_z⟩ = 0 does not remove the cross term

For a Δ₄ valley the cross term in (1) is ħ w_xz k_x p_z, with p_z = ħK_z. Treat it as a perturbation of the standing waves. Its first-order shift vanishes, as your argument shows. Its second-order shift is proportional to k_x², however, and so contributes to the mass. For the lowest subband,

ΔE = −ħ² w_xz² k_x² Σ_(n>1) |⟨n|p_z|1⟩|²/(E_n − E_1).

By the Thomas–Reiche–Kuhn sum rule for the constant-mass Hamiltonian in (5), the sum equals m_z/2. Hence

ΔE = −(ħ² k_x²/2) w_xz²/w_zz,

which is the correction in (4). The extra mass comes from the mixing of the standing waves by the cross term.

7. Subbands and populations, part (c)

With V = 0 between the walls, (5) has the solutions χ ∝ sin(nπz/W) and

E_n = n² π² ħ²/(2 m_z W²),   n = 1, 2, 3, …   (11)

For your width, π²ħ²/(2m₀W²) = 15.0 meV. Dividing by m_z/m₀ gives

Δ₄: E_1 = 46.0 meV, E_2 = 184 meV
Δ₂: E_1 = 75.2 meV, E_2 = 301 meV.

The Δ₄ group has the larger confinement mass, and its lowest subband lies 29.2 meV below that of Δ₂.

The states of one subband with in-plane kinetic energy below ε fill an ellipse with semi-axes √(2m_x ε)/ħ and √(2m_y ε)/ħ, whose area is 2π m_d ε/ħ². Including spin, there are 2/(2π)² states per unit area of k space and unit area of slab. The density of states of one subband in one valley is therefore m_d/(πħ²). Integrating it with the Fermi–Dirac function f, a group of g valleys holds the sheet density

N_g = g [m_d k_B T/(πħ²)] Σ_n ln{1 + exp[(E_F − E_n)/(k_B T)]},   (12)

where E_F is the Fermi level and k_B is Boltzmann's constant. Here k_B T = 25.9 meV and m₀k_B T/(πħ²) = 1.08 × 10¹³ cm⁻². The factor in front of the sum is then 1.43 × 10¹³ cm⁻² for Δ₄ (g = 4) and 9.16 × 10¹² cm⁻² for Δ₂ (g = 2).

Both densities increase with E_F, so the condition N₄ + N₂ = N has a single root. Solving it numerically with six subbands per group gives

E_F = 17.1 meV
N₄ = 4.08 × 10¹² cm⁻², a share s₄ = N₄/N = 81.6 %
N₂ = 9.20 × 10¹¹ cm⁻², a share s₂ = N₂/N = 18.4 %.

Doubling the number of subbands changes the total density at this E_F by less than one part in a million.

The determinant rule gives a check on (12). Let W grow at fixed E_F and T, and put t = n √[E_1/(k_B T)]. The sum becomes an integral over t, multiplied by √(k_B T/E_1) = W √(2 m_z k_B T)/(πħ). The density per valley and per unit volume tends to

N_g/(gW) = m_d √m_z · [√2 (k_B T)^(3/2)/(π²ħ³)] ∫₀^∞ ln{1 + exp[E_F/(k_B T) − t²]} dt.

By (8), m_d √m_z = m_t √m_l for every valley, so the orientation drops out and a wide slab fills all six valleys equally, with s₄ = 2/3. The excess of your s₄ over 2/3 is an effect of confinement.

8. Mobility, part (d)

Take the linearised Boltzmann equation in each subband, with the relaxation time τ and no coherence between subbands. A weak in-plane field F acting on the charge −e changes the distribution by δf = eτ (v·F) ∂f/∂E. From (6), the velocity is v_a = ħ Σ_b w′_ab k_b. One subband of one valley thus contributes the sheet conductivity

σ_ab = e²τ ∫ [2 d²k/(2π)²] v_a v_b (−∂f/∂E).

Use v_b ∂f/∂E = (1/ħ) ∂f/∂k_b and integrate by parts. The boundary term vanishes because f decays at large k, and (1/ħ) ∂v_a/∂k_b = w′_ab is a constant. The contribution is therefore e²τ w′_ab times the sheet density of the subband. Summing over subbands and valleys and dividing by eN gives the mobility tensor

μ_ab = eτ [s₄ w′_ab(Δ₄) + s₂ w′_ab(Δ₂)].   (13)

Both tensors w′ are diagonal in x and y, so μ is diagonal too. With eτ/m₀ = 176 cm²/(V s), the mobility along the current is

μ_x = eτ [2 s₄/(m_l + m_t) + s₂/m_t]
= 176 cm²/(V s) × (1.484 + 0.920)
= 423 cm²/(V s),

and the mobility up the fin is

μ_y = eτ [s₄/m_t + s₂/m_l]
= 176 cm²/(V s) × (4.080 + 0.204)
= 754 cm²/(V s).

The ratio μ_y/μ_x = 1.78 is independent of τ. It exceeds 1 because the Δ₄ valleys, which hold most of the electrons, have their light in-plane mass along y.

Dropping w_xz would multiply the mobility of the Δ₄ electrons along x by w_xx/w′_xx = (m_l + m_t)²/(4 m_l m_t) = 1.68. At the same populations you would then find μ_x = 600 cm²/(V s) in place of the model's 423 cm²/(V s).